\section{Parallel tangents and the maximum nucleation driving force}

\subsection*{Problem}

A model Cu--Ni melt with Ni mole fraction $x_0=0.5$ is held 100~K below its liquidus temperature $T_L$ at fixed pressure. Liquid (L) and solid (S) are both ideal solutions. The assumed model parameters are
\begin{itemize}
\item melting temperatures $T_{\mathrm{Cu}}=1360$~K and $T_{\mathrm{Ni}}=1730$~K;
\item enthalpies of fusion $\Delta H_{\mathrm{Cu}}=13$~kJ/mol and $\Delta H_{\mathrm{Ni}}=17$~kJ/mol, independent of temperature, as are the entropies of fusion.
\end{itemize}
The gas constant is $R=8.3145$~J/(mol\,K). Find the solid composition with the largest driving force, and that driving force per mole of atoms. Compare the composition with that of the common-tangent solid. Interfacial and strain energies are left out.

\subsection*{Solution}

\textbf{Parallel tangents.} Let $x$ be the Ni fraction of the solid and $G$ the molar Gibbs energy. The nucleus is so small that the melt stays at $x_0$. Forming one mole of solid then lowers the Gibbs energy by
\begin{equation}
D(x)=(1-x)\,\mu_{\mathrm{Cu}}^{L}(x_0)+x\,\mu_{\mathrm{Ni}}^{L}(x_0)-G_S(x).
\end{equation}
The first two terms are the tangent to $G_L$ at $x_0$, with slope $\mu_{\mathrm{Ni}}^{L}-\mu_{\mathrm{Cu}}^{L}=G_L'(x_0)$. Setting $D'(x)=0$ gives
\begin{equation}
G_S'(x^*)=G_L'(x_0).
\end{equation}
For the ideal solid $D''=-RT/[x(1-x)]<0$, so this point is the maximum.

Since $G_S'=\mu_{\mathrm{Ni}}^{S}-\mu_{\mathrm{Cu}}^{S}$, equal slopes make $\mu_i^L-\mu_i^S$ the same for both components. Its average weighted with $x^*$ is $D(x^*)$, so each difference equals $D^*=D(x^*)$.

\textbf{Ideal solutions.} The pure components differ by
\begin{equation}
\Delta g_i=g_i^L-g_i^S=\Delta H_i\left(1-\frac{T}{T_i}\right).
\end{equation}
With $\mu_i=g_i+RT\ln x_i$ in each phase, $D^*=\Delta g_i+RT\ln(x_{i,0}/x_i^*)$. Define $K_i=\exp(\Delta g_i/RT)$. Solving for $x_i^*$ and requiring $\sum_i x_i^*=1$ gives
\begin{equation}
D^*=RT\ln Q,\qquad x^*=\frac{x_0K_{\mathrm{Ni}}}{Q},\qquad Q=(1-x_0)K_{\mathrm{Cu}}+x_0K_{\mathrm{Ni}}.
\end{equation}

\textbf{Temperature.} At the liquidus $D^*=0$, so $Q(T_L)=1$. The numerical root is $T_L=1560.3$~K, hence $T=1460.3$~K and $RT=12141$~J/mol.

\textbf{Driving force.} At this temperature
\begin{align}
\Delta g_{\mathrm{Cu}}&=-958~\mathrm{J/mol}, & K_{\mathrm{Cu}}&=0.9241,\\
\Delta g_{\mathrm{Ni}}&=2651~\mathrm{J/mol}, & K_{\mathrm{Ni}}&=1.244.
\end{align}
Thus $Q=1.0840$ and
\begin{equation}
x^*=0.574,\qquad D^*=980~\mathrm{J/mol}.
\end{equation}

\textbf{Common tangent.} Here $\mu_i^L=\mu_i^S$, so $x_i^S=K_ix_i^L$. Summing over both components gives
\begin{equation}
x_L=\frac{1-K_{\mathrm{Cu}}}{K_{\mathrm{Ni}}-K_{\mathrm{Cu}}}=0.237,\qquad x_S=K_{\mathrm{Ni}}x_L=0.295.
\end{equation}
The best nucleus is therefore richer in Ni than the common-tangent solid. Inserting $x_S$ into the first equation gives $D(x_S)=-942$~J/mol: forming that solid from the melt at $x_0$ would raise the Gibbs energy. The common tangent describes equilibrium with a melt at $x_L$, whereas the nucleus forms from a melt at $x_0$.

\textbf{Answer.} The driving force is largest for a solid with Ni fraction 0.574, where it is 980~J/mol; the common-tangent solid has Ni fraction 0.295.